# Current sharing between two self-heated bipolar fingers at fixed total current: a program that tests the result

```python
"""Current sharing of two identical bipolar fingers with self-heating.

Result under test: with the total current 2*I forced, equal sharing is unstable
exactly when  phi*V*(Rs - Rm) > k*T/(q*I) + RE.
I: mean current per finger (A); V: collector-emitter voltage (V);
Rs, Rm: self and mutual thermal resistance (K/W); RE: emitter ballast (ohm);
phi: fall of junction voltage per kelvin at fixed current (V/K);
T: finger temperature in the equal state (K); x: split, currents I*(1+x), I*(1-x).
A circuit is the tuple (V, Rs, Rm, RE).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

KQ = const.k / const.e
T_0 = 300.0        # base plate temperature, K
V_GAP = 1.52       # gap voltage, V: 0 K gap of GaAs (linear extrapolation from 300-400 K: about 1.56)
V_REF = 1.30       # junction voltage at I_REF and T_0, V
I_REF = 10e-3      # A
GAMMA = 3.0        # power of T in the transport current
CIRCUIT = (5.0, 1000.0, 200.0, 1.0)


def transport_current(v, temp):
    arg = ((v - V_GAP) / temp - (V_REF - V_GAP) / T_0) / KQ
    return I_REF * (temp / T_0) ** GAMMA * np.exp(arg)


def junction_voltage(i, temp):
    return V_GAP + temp * ((V_REF - V_GAP) / T_0
                           + KQ * (np.log(i / I_REF) - GAMMA * np.log(temp / T_0)))


def phi(i, temp):
    return (V_GAP - junction_voltage(i, temp)) / temp + GAMMA * KQ


def mean_temperature(i, circuit):
    v, rs, rm, _ = circuit
    return T_0 + v * (rs + rm) * i


def margin(i, circuit):
    """Junction resistance plus ballast minus thermal feedback, ohm."""
    v, rs, rm, re = circuit
    temp = mean_temperature(i, circuit)
    return KQ * temp / i + re - phi(i, temp) * v * (rs - rm)


def finger_state(x, i, circuit):
    v, rs, rm, _ = circuit
    i1, i2 = i * (1 + x), i * (1 - x)
    t1 = T_0 + rs * v * i1 + rm * v * i2
    t2 = T_0 + rs * v * i2 + rm * v * i1
    return i1, i2, t1, t2


def voltage_gap(x, i, circuit):
    """Base voltage needed by finger 1 minus that needed by finger 2."""
    i1, i2, t1, t2 = finger_state(x, i, circuit)
    return (junction_voltage(i1, t1) - junction_voltage(i2, t2)
            + circuit[3] * (i1 - i2))


def threshold(circuit):
    return brentq(margin, 1e-3, 30e-3, args=(circuit,), xtol=1e-15)


def electrical_split(t1, t2, i, re):
    """Split of the forced total current at given finger temperatures."""
    def gap(x):
        return (junction_voltage(i * (1 + x), t1)
                - junction_voltage(i * (1 - x), t2) + 2 * re * i * x)
    return brentq(gap, -1 + 1e-12, 1 - 1e-12, xtol=1e-15)


V, RS, RM, RE = CIRCUIT
DR = RS - RM
i_c = threshold(CIRCUIT)
t_c = mean_temperature(i_c, CIRCUIT)
phi_c = phi(i_c, t_c)

# Derivatives of the junction voltage, from numerical inversion of the current law
def inverted_voltage(i, temp):
    return brentq(lambda v: np.log(transport_current(v, temp) / i), 0.5, 2.0,
                  xtol=1e-15)

slope_t = (inverted_voltage(i_c, t_c + 0.1) - inverted_voltage(i_c, t_c - 0.1)) / 0.2
di = 1e-3 * i_c
slope_i = (inverted_voltage(i_c + di, t_c) - inverted_voltage(i_c - di, t_c)) / (2 * di)
assert abs(-slope_t / phi_c - 1) < 1e-6
assert abs(slope_i / (KQ * t_c / i_c) - 1) < 1e-5

# Threshold from the unequal branch of the full equations, extrapolated to x = 0
def branch_current(x):
    return brentq(lambda i: voltage_gap(x, i, CIRCUIT), 0.7 * i_c, 1.5 * i_c,
                  xtol=1e-15)

i_branch = (4 * branch_current(0.02) - branch_current(0.04)) / 3
assert abs(i_branch / i_c - 1) < 1e-5

# Closed form with phi at threshold, and its first estimate with phi at 300 K
def closed_threshold(phi_value):
    return KQ * T_0 / (phi_value * V * DR - RE - KQ * V * (RS + RM))

assert abs(closed_threshold(phi_c) / i_branch - 1) < 1e-5
i_estimate = closed_threshold(phi(I_REF, T_0))

# Number of unequal states in random circuits: none if margin > 0, one pair if < 0
rng = np.random.default_rng(3)
x_grid = np.tanh(np.linspace(0.01, 14.0, 1500))
n_equal = n_split = 0
for _ in range(400):
    rs_r = rng.uniform(300, 1200)
    trial = (rng.uniform(3, 8), rs_r, rs_r * rng.uniform(0, 0.6), rng.uniform(0, 2))
    i_r = rng.uniform(2e-3, 20e-3)
    t_r = mean_temperature(i_r, trial)
    m_r = margin(i_r, trial)
    if abs(m_r) < 0.02 * KQ * t_r / i_r:
        continue  # root too close to x = 0 for the grid
    assert trial[0] * (trial[1] - trial[2]) * i_r / t_r < 2 / 3
    signs = np.sign(voltage_gap(x_grid, i_r, trial))
    roots = np.count_nonzero(np.diff(signs))
    assert roots == (1 if m_r < 0 else 0)
    n_split += m_r < 0
    n_equal += m_r > 0
assert n_split > 30 and n_equal > 30

# Cubic coefficient of the voltage difference, measured at threshold
def cubic_coefficient(i):
    temp = mean_temperature(i, CIRCUIT)
    u = V * DR * i / temp
    return KQ * temp * (2 / 3 - u + GAMMA * u ** 3 / 3)

assert abs(voltage_gap(0.03, i_c, CIRCUIT) / 0.03 ** 3 / cubic_coefficient(i_c) - 1) < 5e-3
i_near = 1.005 * i_c
x_near = brentq(voltage_gap, 0.01, 0.9, args=(i_near, CIRCUIT))
x_near_law = np.sqrt(-2 * i_near * margin(i_near, CIRCUIT) / cubic_coefficient(i_near))
assert abs(x_near_law / x_near - 1) < 0.05  # next order is of size x**2

# Split state 20 % above threshold; both fingers must obey the current law
i_op = 1.2 * i_c
x_op = brentq(voltage_gap, 0.05, 1 - 1e-9, args=(i_op, CIRCUIT), xtol=1e-14)
i_hot, i_cold, t_hot, t_cold = finger_state(x_op, i_op, CIRCUIT)
v_base = junction_voltage(i_hot, t_hot) + RE * i_hot
for i_f, t_f in ((i_hot, t_hot), (i_cold, t_cold)):
    assert abs(transport_current(v_base - RE * i_f, t_f) / i_f - 1) < 1e-8

# Transients with two heat capacities; time in units of the differential time constant
conductance = np.linalg.inv(np.array([[RS, RM], [RM, RS]]))

def transient(i, delta, t_end):
    def rate(_, temps):
        x = electrical_split(temps[0], temps[1], i, RE)
        power = V * i * np.array([1 + x, 1 - x])
        return DR * (power - conductance @ (temps - T_0))
    start = mean_temperature(i, CIRCUIT) + np.array([delta / 2, -delta / 2])
    sol = solve_ivp(rate, (0, t_end), start, method="LSODA", rtol=1e-9, atol=1e-9)
    assert sol.success
    return sol.y[:, -1]

def loop_gain(i):
    temp = mean_temperature(i, CIRCUIT)
    return phi(i, temp) * V * DR / (KQ * temp / i + RE)

for factor in (0.9, 1.2):
    end = transient(factor * i_c, 0.05, 5.0)
    measured = np.log((end[0] - end[1]) / 0.05) / 5.0
    assert abs(measured / (loop_gain(factor * i_c) - 1) - 1) < 2e-3
final = transient(i_op, 0.5, 250.0)
assert np.allclose(final, [t_hot, t_cold], atol=1e-3)
assert abs(final.mean() - mean_temperature(i_op, CIRCUIT)) < 1e-4

# Many-node thermal network: growth must begin at the same static condition
n_node, f1, f2 = 9, 2, 6
net = 2.5 * np.eye(n_node) - np.eye(n_node, k=1) - np.eye(n_node, k=-1)
net *= np.linalg.inv(net)[f1, f1] / 1000.0
net_r = np.linalg.inv(net)
net_circuit = (V, net_r[f1, f1], net_r[f1, f2], RE)
capacity = np.array([5.0, 2.0, 0.3, 1.0, 4.0, 1.0, 0.3, 2.0, 5.0])

def largest_growth(i):
    temp = mean_temperature(i, net_circuit)
    h = 0.01
    d1 = (electrical_split(temp + h, temp, i, RE)
          - electrical_split(temp - h, temp, i, RE)) / (2 * h)
    d2 = (electrical_split(temp, temp + h, i, RE)
          - electrical_split(temp, temp - h, i, RE)) / (2 * h)
    jac = -net.copy()
    jac[f1, f1] += V * i * d1
    jac[f1, f2] += V * i * d2
    jac[f2, f1] -= V * i * d1
    jac[f2, f2] -= V * i * d2
    return np.linalg.eigvals(jac / capacity[:, None]).real.max()

i_net = threshold(net_circuit)
i_growth = brentq(largest_growth, 0.8 * i_net, 1.2 * i_net, xtol=1e-13)
assert abs(i_growth / i_net - 1) < 1e-5

# Ballast that restores sharing at the operating current, for constant thermal
# conductivity; if it falls as T**-1.25, about twice as much is needed (2.83 ohm)
t_op = mean_temperature(i_op, CIRCUIT)
re_needed = phi(i_op, t_op) * V * DR - KQ * t_op / i_op
for factor, expected in ((0.98, 1), (1.02, 0)):
    signs = np.sign(voltage_gap(x_grid, i_op, (V, RS, RM, factor * re_needed)))
    assert np.count_nonzero(np.diff(signs)) == expected

# Thermal coupling at fixed self resistance raises the threshold; so does ballast
i_uncoupled = threshold((V, RS, 0.0, RE))
i_unballasted = threshold((V, RS, RM, 0.0))
assert i_uncoupled < i_c and i_unballasted < i_c

# Forced base voltage: peak of the equal-state voltage marks common-mode runaway
def equal_voltage(i):
    return junction_voltage(i, mean_temperature(i, CIRCUIT)) + RE * i

i_peak = minimize_scalar(lambda i: -equal_voltage(i), bounds=(1e-3, 20e-3),
                         method="bounded", options={"xatol": 1e-9}).x

def common_margin(i):
    temp = mean_temperature(i, CIRCUIT)
    return KQ * temp / i + RE - phi(i, temp) * V * (RS + RM)

i_common = brentq(common_margin, 1e-3, 20e-3)
assert abs(i_peak / i_common - 1) < 1e-3 and i_common < i_c

# Small mismatch of junction voltage below threshold
mismatch = 0.2e-3
i_low = 0.9 * i_c
x_mis = brentq(lambda x: voltage_gap(x, i_low, CIRCUIT) - mismatch, 0, 0.9)
difference_linear = mismatch / margin(i_low, CIRCUIT)
assert abs(difference_linear / (2 * i_low * x_mis) - 1) < 0.03

# Neglected effects, sized with rough GaAs values
M_COND = 1.25      # conductivity falls as T**(-M_COND)

def heated(linear_rise):
    return T_0 * (1 - (M_COND - 1) * linear_rise / T_0) ** (-1 / (M_COND - 1))

assert abs(quad(lambda t: (t / T_0) ** -M_COND, T_0, heated(50.0))[0] - 50.0) < 1e-8

def margin_conductivity(i):
    temp = heated(V * (RS + RM) * i)
    return KQ * temp / i + RE - phi(i, temp) * V * DR * (temp / T_0) ** M_COND

i_cond = brentq(margin_conductivity, 1e-3, 20e-3)
R_BASE, BETA = 10.0, 60.0
i_base = threshold((V, RS, RM, RE + R_BASE / BETA))

def margin_drop(i):
    temp = T_0 + (RS + RM) * i * (V - RE * i)
    return KQ * temp / i + RE - phi(i, temp) * DR * (V - 2 * RE * i)

i_drop = brentq(margin_drop, 1e-3, 30e-3)
AREA, W_BASE, D_BASE = 80e-12, 80e-9, 25e-4      # m2, m, m2/s
n_inj = i_c / AREA * W_BASE / (const.e * D_BASE)
n_band = 2 * (2 * np.pi * 0.067 * const.m_e * const.k * t_c / const.h ** 2) ** 1.5
degeneracy = n_inj / (np.sqrt(8) * n_band)
base_heat = junction_voltage(i_c, t_c) / (BETA * V)
BV_CBO, MILLER = 25.0, 4.0
avalanche = 1 / (1 - (V / BV_CBO) ** MILLER) - 1
N_COL, W_COL, V_SAT = 2e22, 0.7e-6, 8e4          # m-3, m, m/s
j_push = V_SAT * (const.e * N_COL + 2 * 12.9 * const.epsilon_0 * V / W_COL ** 2)

print(f"Collector-emitter voltage: {V:.1f} V; base plate: {T_0:.0f} K")
print(f"Thermal resistance self, mutual: {RS:.0f}, {RM:.0f} K/W")
print(f"Emitter ballast per finger: {RE:.2f} ohm")
print(f"Gap voltage: {V_GAP:.2f} V; temperature power gamma: {GAMMA:.0f}")
print(f"Junction voltage at {I_REF*1e3:.0f} mA and {T_0:.0f} K: {V_REF:.2f} V")
print(f"phi at {I_REF*1e3:.0f} mA and {T_0:.0f} K: {phi(I_REF, T_0)*1e3:.3f} mV/K")
print(f"First estimate of threshold current per finger: {i_estimate*1e3:.2f} mA")
print(f"Threshold current per finger: {i_c*1e3:.2f} mA; total {2*i_c*1e3:.2f} mA")
print(f"Threshold from unequal branch: {i_branch*1e3:.2f} mA")
print(f"Finger temperature at threshold: {t_c:.1f} K")
print(f"phi at threshold: {phi_c*1e3:.3f} mV/K")
print(f"Junction resistance at threshold: {KQ*t_c/i_c:.3f} ohm")
print(f"Thermal feedback at threshold: {phi_c*V*DR:.3f} ohm")
print(f"Common-heating term (k/q)V(Rs+Rm): {KQ*V*(RS+RM):.3f} ohm")
print(f"Ratio u at threshold: {V*DR*i_c/t_c:.3f}")
print(f"Random circuits with equal, split outcome: {n_equal}, {n_split}")
print(f"Split x at 1.005 threshold, full and square-root law: {x_near:.4f}, {x_near_law:.4f}")
print(f"Mean current at 1.2 threshold: {i_op*1e3:.2f} mA; split x: {x_op:.3f}")
print(f"Hot and cold finger currents: {i_hot*1e3:.2f}, {i_cold*1e3:.2f} mA")
print(f"Hot, cold, mean temperatures: {t_hot:.1f}, {t_cold:.1f}, {t_op:.1f} K")
print(f"Loop gain at 0.9 and 1.2 threshold: {loop_gain(i_low):.3f}, {loop_gain(i_op):.3f}")
print(f"Ballast needed at 1.2 threshold, constant conductivity only: {re_needed:.3f} ohm")
print(f"Threshold without ballast: {i_unballasted*1e3:.2f} mA")
print(f"Threshold without mutual heating: {i_uncoupled*1e3:.2f} mA")
print(f"Common-mode limit at forced base voltage: {i_common*1e3:.2f} mA")
print(f"Network Rs, Rm: {net_circuit[1]:.0f}, {net_circuit[2]:.1f} K/W")
print(f"Network threshold, formula and growth: {i_net*1e3:.3f}, {i_growth*1e3:.3f} mA")
print(f"Mismatch {mismatch*1e3:.1f} mV at 0.9 threshold ({i_low*1e3:.2f} mA per finger):")
print(f"  margin {margin(i_low, CIRCUIT):.3f} ohm")
print(f"  current difference, linear and full: {difference_linear*1e3:.3f}, {2*i_low*x_mis*1e3:.3f} mA")
print(f"Threshold with conductivity as T^-{M_COND:.2f}: {i_cond*1e3:.2f} mA ({100*(i_cond/i_c-1):+.1f} %)")
print(f"Threshold with base resistance {R_BASE:.0f} ohm, gain {BETA:.0f}: {i_base*1e3:.2f} mA ({100*(i_base/i_c-1):+.1f} %)")
print(f"Threshold with ballast drop in the power: {i_drop*1e3:.2f} mA ({100*(i_drop/i_c-1):+.1f} %)")
print(f"Base width {W_BASE*1e9:.0f} nm, electron diffusivity {D_BASE*1e4:.0f} cm2/s")
print(f"Degeneracy correction to junction resistance: {100*degeneracy:.2f} %")
print(f"Base-current heat relative to collector heat: {100*base_heat:.2f} %")
print(f"Avalanche excess current (breakdown {BV_CBO:.0f} V, power {MILLER:.0f}): {100*avalanche:.2f} %")
print(f"Emitter area: {AREA*1e12:.0f} um2; hot-finger density: {i_hot/AREA*1e-7:.1f} kA/cm2")
print(f"Collector doping {N_COL*1e-6:.1e} cm-3, width {W_COL*1e9:.0f} nm, velocity {V_SAT*100:.1e} cm/s")
print(f"Base push-out density: {j_push*1e-7:.1f} kA/cm2")
print("all tests passed")
```

Running it gives:

```
Collector-emitter voltage: 5.0 V; base plate: 300 K
Thermal resistance self, mutual: 1000, 200 K/W
Emitter ballast per finger: 1.00 ohm
Gap voltage: 1.52 V; temperature power gamma: 3
Junction voltage at 10 mA and 300 K: 1.30 V
phi at 10 mA and 300 K: 0.992 mV/K
First estimate of threshold current per finger: 10.55 mA
Threshold current per finger: 9.78 mA; total 19.56 mA
Threshold from unequal branch: 9.78 mA
Finger temperature at threshold: 358.7 K
phi at threshold: 1.040 mV/K
Junction resistance at threshold: 3.160 ohm
Thermal feedback at threshold: 4.160 ohm
Common-heating term (k/q)V(Rs+Rm): 0.517 ohm
Ratio u at threshold: 0.109
Random circuits with equal, split outcome: 301, 91
Split x at 1.005 threshold, full and square-root law: 0.1177, 0.1182
Mean current at 1.2 threshold: 11.74 mA; split x: 0.639
Hot and cold finger currents: 19.24, 4.24 mA
Hot, cold, mean temperatures: 400.4, 340.4, 370.4 K
Loop gain at 0.9 and 1.2 threshold: 0.938, 1.110
Ballast needed at 1.2 threshold, constant conductivity only: 1.411 ohm
Threshold without ballast: 6.97 mA
Threshold without mutual heating: 6.74 mA
Common-mode limit at forced base voltage: 5.25 mA
Network Rs, Rm: 1000, 61.5 K/W
Network threshold, formula and growth: 7.459, 7.459 mA
Mismatch 0.2 mV at 0.9 threshold (8.80 mA per finger):
  margin 0.274 ohm
  current difference, linear and full: 0.729, 0.725 mA
Threshold with conductivity as T^-1.25: 7.33 mA (-25.1 %)
Threshold with base resistance 10 ohm, gain 60: 10.49 mA (+7.2 %)
Threshold with ballast drop in the power: 9.84 mA (+0.6 %)
Base width 80 nm, electron diffusivity 25 cm2/s
Degeneracy correction to junction resistance: 1.52 %
Base-current heat relative to collector heat: 0.41 %
Avalanche excess current (breakdown 25 V, power 4): 0.16 %
Emitter area: 80 um2; hot-finger density: 24.1 kA/cm2
Collector doping 2.0e+16 cm-3, width 700 nm, velocity 8.0e+06 cm/s
Base push-out density: 44.3 kA/cm2
all tests passed
```
